# Why Debye Loss Breaks the Conductivity Sum Rule and Inertia Restores It

A porous low-k film that has taken up moisture contains polar molecules that turn in an applied field. Their loss at gigahertz frequencies is commonly fitted with a Debye term. If the fitted term is carried on to optical frequencies, it predicts an absorption that never falls off, although a molecule with mass cannot follow a field of arbitrarily high frequency. The integral of this absorption is infinite, while the charges in the film allow only a finite value. The questions are what the Debye model has left out, how much inertia repairs, and where the repaired model can be used.

## The plateau and what it means

Take fields varying as $e^{-i\omega t}$ and a polarization $P=\varepsilon_0\chi E$. There are $N$ dipoles of moment $\mu$ per unit volume, treated at first as dilute, classical, rigid linear rotors in a weak field. The Debye susceptibility and its static value are

$$\chi=\frac{\Delta\varepsilon}{1-i\omega\tau},\qquad \Delta\varepsilon=\frac{N\mu^2}{3\varepsilon_0 kT}.$$

The dissipated power is governed by the real part of the conductivity $\sigma=-i\omega\varepsilon_0\chi$, which is $\sigma'=\varepsilon_0\omega\chi''$:

$$\sigma'_{\rm D}=\frac{\varepsilon_0\Delta\varepsilon}{\tau}\,\frac{\omega^2\tau^2}{1+\omega^2\tau^2}\;\longrightarrow\;\frac{\varepsilon_0\Delta\varepsilon}{\tau}.$$

The loss $\chi''$ does vanish at high frequency, but only as $1/\omega$, and the factor $\omega$ in $\sigma'$ cancels the decay. Writing the last fraction as $1-1/(1+\omega^2\tau^2)$ gives the integral up to a cutoff $W$,

$$\int_0^W\sigma'_{\rm D}\,d\omega=\frac{\varepsilon_0\Delta\varepsilon}{\tau}\left[W-\frac{\arctan(W\tau)}{\tau}\right],$$

which grows linearly with $W$.

The cause is visible in time. Let $\varepsilon_0\varphi(t)$ be the polarization at time $t$ after a unit field impulse, so that $\chi=\int_0^\infty\varphi\,e^{i\omega t}dt$. Integration by parts gives

$$\sigma=-i\omega\varepsilon_0\int_0^\infty\varphi\,e^{i\omega t}dt=\varepsilon_0\varphi(0^+)+\varepsilon_0\int_0^\infty\dot\varphi\,e^{i\omega t}dt .$$

For smooth $\varphi$ after $t=0$, the last integral vanishes as $\omega\to\infty$, so the plateau is $\varepsilon_0\varphi(0^+)$. The Debye response is $\varphi=(\Delta\varepsilon/\tau)e^{-t/\tau}$: the impulse turns the dipoles through a finite angle at once. A body with inertia acquires a finite angular velocity from an impulse, but no immediate displacement.

## The value the integral must have

If $\varphi(0^+)=0$, the real part of the last equation is a cosine transform of $\varepsilon_0\dot\varphi$. When $\sigma'$ is integrable, its inverse at $t\to0^+$ gives

$$\int_0^\infty\sigma'\,d\omega=\frac{\pi}{2}\,\varepsilon_0\dot\varphi(0^+).$$

The integral therefore measures the polarization current just after an impulse. For free charges of density $n_j$, charge $q_j$ and mass $m_j$, that current per unit impulse is $\sum_j n_jq_j^2/m_j$, which gives the full f-sum rule.

For a rotor, let $\mathbf u$ be the unit vector along the dipole, $I$ the moment of inertia and $\boldsymbol\Omega$ the angular velocity, perpendicular to $\mathbf u$. A field impulse $\mathbf A=\int\mathbf E\,dt$ exerts the angular impulse $\mu\mathbf u\times\mathbf A$. The resulting jump in $\dot{\mathbf u}=\boldsymbol\Omega\times\mathbf u$ is

$$\Delta\dot{\mathbf u}=\frac{\mu}{I}(\mathbf u\times\mathbf A)\times\mathbf u=\frac{\mu}{I}\left[\mathbf A-\mathbf u(\mathbf u\cdot\mathbf A)\right].$$

For isotropic orientations $\langle u_iu_j\rangle=\delta_{ij}/3$, so the average is $2\mu\mathbf A/(3I)$. Multiplication by $N\mu$ gives $\varepsilon_0\dot\varphi(0^+)=2N\mu^2/(3I)$ and hence

$$\boxed{\int_0^\infty\sigma'\,d\omega=\frac{\pi N\mu^2}{3I}}$$

Neither temperature nor friction appears. Finite torques from neighbours have no time to act during the impulse. This is the rotational share of the f-sum; vibrations and electrons supply the rest.

For a free rotor the result can be confirmed in quantum mechanics, which matters because $\hbar\omega$ may greatly exceed $kT$. A free rotor has levels $\hbar^2J(J+1)/(2I)$ and absorbs at $\omega_J=\hbar(J+1)/I$. With $\theta$ the angle between dipole and field, the line strength summed over $m$ is

$$\sum_m|\langle J{+}1,m|\cos\theta|J,m\rangle|^2=\sum_{m=-J}^{J}\frac{(J+1)^2-m^2}{(2J+1)(2J+3)}=\frac{J+1}{3},$$

where $\sum_m m^2=J(J+1)(2J+1)/3$ was used. Let $p_J$ be the occupation of one state of level $J$. Linear response gives each line the area $\pi N\mu^2\omega_J(p_J-p_{J+1})(J+1)/(3\hbar)$, so the total is

$$\frac{\pi N\mu^2}{3I}\sum_J(p_J-p_{J+1})(J+1)^2
=\frac{\pi N\mu^2}{3I}\sum_Jp_J\left[(J+1)^2-J^2\right].$$

The bracket is $2J+1$, the degeneracy of the level, so the last sum is the total probability, one.

Loss of the plateau alone would not be enough. In dimensionless time, $\varphi\propto t^{1/2}e^{-t}$ starts from zero but with infinite slope. Its transform is proportional to $(1-i\omega)^{-3/2}$, so $\sigma'\propto\omega^{-1/2}$ at high frequency and its integral still grows as $\sqrt W$. A finite sum needs a finite initial slope, which inertia provides.

## How inertia gives the Rocard form

Let the surroundings exert a friction torque $-I\Gamma\boldsymbol\Omega$ and a random torque without memory. Differentiating $\dot{\mathbf u}=\boldsymbol\Omega\times\mathbf u$ gives $\ddot{\mathbf u}=\dot{\boldsymbol\Omega}\times\mathbf u-\Omega^2\mathbf u$. Inserting the torques and averaging, to first order in the field,

$$\langle\ddot{\mathbf u}\rangle+\Gamma\langle\dot{\mathbf u}\rangle+\langle\Omega^2\mathbf u\rangle=\frac{2\mu}{3I}\mathbf E .$$

The random torque averages to zero, and the field term has the same orientational factor as before. One approximation closes the equation: $\langle\Omega^2\mathbf u\rangle\approx\langle\Omega^2\rangle\langle\mathbf u\rangle$. Two rotational axes each carry energy $kT/2$, so $\langle\Omega^2\rangle=2kT/I\equiv K_0$. Multiplying by $N\mu$ and using $2N\mu^2/(3I)=\varepsilon_0\Delta\varepsilon K_0$, one finds

$$(K_0-i\omega\Gamma-\omega^2)P=\varepsilon_0\Delta\varepsilon K_0E,$$

$$\chi_{\rm R}=\frac{\Delta\varepsilon}{1-i\omega\tau-\omega^2I/(2kT)},\qquad \tau=\frac{\Gamma}{K_0}.$$

This is the Rocard form. Letting $I\to0$ at fixed $\tau$ recovers Debye at any fixed frequency, while the area $\pi N\mu^2/(3I)$ grows without limit.

Taking the imaginary part and dividing numerator and denominator by $\Gamma^2\omega^2$ gives

$$\sigma'_{\rm R}=\frac{\varepsilon_0\Delta\varepsilon}{\tau}\,\frac{1}{1+y^2/\Gamma^2},\qquad y=\omega-\frac{K_0}{\omega}.$$

The maximum, at $\omega=\sqrt{K_0}$, equals the Debye plateau. Half height occurs at $y=\pm\Gamma$, that is, at

$$\omega_\pm=\tfrac12\left(\sqrt{\Gamma^2+4K_0}\pm\Gamma\right).$$

The width is therefore $\omega_+-\omega_-=\Gamma=1/\tau_I$, where $\tau_I$ is the time in which friction alone slows a rotation by a factor of $e$. Strong friction makes the plateau low and wide.

For the area, invert the definition of $y$ to $\omega=\frac12(y+\sqrt{y^2+4K_0})$, so that $d\omega=\frac12(1+y/\sqrt{y^2+4K_0})\,dy$. As $\omega$ runs from zero to infinity, $y$ covers the whole real line. The second term of $d\omega$ is odd and drops out against the even spectrum:

$$\int_0^\infty\sigma'_{\rm R}\,d\omega=\frac{\varepsilon_0\Delta\varepsilon}{2\tau}\int_{-\infty}^{\infty}\frac{dy}{1+y^2/\Gamma^2}=\frac{\pi}{2}\,\varepsilon_0\Delta\varepsilon\,\frac{\Gamma}{\tau}=\frac{\pi N\mu^2}{3I}.$$

The last step uses $\Gamma/\tau=K_0$. The closure thus leaves the sum correct.

Its effect on the spectrum is small when friction is strong. Put $x=\Omega^2/K_0$ and $\mathbf a=\langle\mathbf u(1-x)\rangle$; the uncut term is then $K_0(\langle\mathbf u\rangle-\mathbf a)$. Friction and noise relax $x$ to one at rate $2\Gamma$, so $\dot{\mathbf a}=-2\Gamma\mathbf a+\langle\dot{\mathbf u}(1-x)\rangle$. A slightly shifted two-dimensional Gaussian of velocities has $\langle\dot{\mathbf u}x\rangle=2\langle\dot{\mathbf u}\rangle$. For $\omega\ll\Gamma$ this gives $\mathbf a\approx-\langle\dot{\mathbf u}\rangle/(2\Gamma)$. The friction rate is thereby raised by the fraction $K_0/(2\Gamma^2)=\tau_I/(2\tau)$, to leading order.

## How large: moisture in a porous interlayer film

The following are rough values for a little water in porous SiCOH: host permittivity $k_h=2.5$, $N=10^{27}\ \mathrm{m^{-3}}$, $\mu=6\times10^{-30}$ C m, $I=1.5\times10^{-47}\ \mathrm{kg\,m^2}$, $\tau=10$ ps and $T=300$ K. Water is not a linear rotor, so $I$ is here the harmonic mean of its moments of inertia about the two axes perpendicular to the dipole, which keeps the sum correct. These values give

$$\Delta\varepsilon=\frac{10^{27}(6\times10^{-30})^2}{3\varepsilon_0kT}=0.327,\qquad K_0=\frac{2kT}{I}=5.52\times10^{26}\ \mathrm{s^{-2}}.$$

Hence $\Gamma=K_0\tau=5.52\times10^{15}\ \mathrm{s^{-1}}$ and $\tau_I=0.18$ fs. The plateau is $\varepsilon_0\Delta\varepsilon/\tau=0.290$ S/m. The sum is

$$\frac{\pi(10^{27})(6\times10^{-30})^2}{3(1.5\times10^{-47})}=2.51\times10^{15}\ \mathrm{S/(m\,s)}.$$

The Debye integral reaches this value at a photon energy of 5.7 eV, close to $\pi\hbar\Gamma/2$, and then exceeds it. The rotational sum is only $5.7\times10^{-6}$ of $(\pi/2)(10N)e^2/m_e$, the sum for the ten electrons of each molecule.

At 10 GHz, $\omega\tau=0.628$ and $\chi=0.235+0.147i$. With a lossless host the loss tangent is $0.147/(2.5+0.235)=0.054$. Inertia changes $\sigma'$ there by one part in $10^5$ of the Debye value. The closure puts the friction rate off by the fraction $\tau_I/(2\tau)=9\times10^{-6}$, which changes $\sigma'$ at 10 GHz by about $4\times10^{-6}$ of its value.

At 2 eV the outcome is less satisfactory. The absorption coefficient is $\alpha=\sigma'/(\varepsilon_0nc)$. With a rough optical index $n=1.4$, Debye gives $0.78\ \mathrm{cm^{-1}}$ and Rocard $0.60\ \mathrm{cm^{-1}}$. Rocard's upper half-height point lies at 3.6 eV. A convergent integral has not removed the false optical absorption.

## Why the Rocard spectrum is still too wide

The fault lies in friction that acts without delay. Neighbours first hold a molecule in an elastic cage, where it librates; they yield later. A simple description replaces $\Gamma$ by $M=K_1/(\lambda-i\omega)$, where $K_1$ measures the cage stiffness and $\lambda$ is the rate at which the cage yields. Choosing $\lambda=K_1/\Gamma$ preserves the zero-frequency friction:

$$\chi_{\rm M}=\frac{\Delta\varepsilon K_0}{K_0-i\omega M-\omega^2}.$$

At high frequency $\chi_{\rm M}\to-\Delta\varepsilon K_0/\omega^2$, as before, so the initial slope and the sum are unchanged. Since $M'=K_1\lambda/(\lambda^2+\omega^2)$, however, the absorption falls as

$$\sigma'_{\rm M}=\varepsilon_0\omega\chi''_{\rm M}\to\varepsilon_0\Delta\varepsilon\,\frac{K_0M'}{\omega^2}\to\varepsilon_0\Delta\varepsilon\,\frac{K_0K_1\lambda}{\omega^4}.$$

The Rocard tail is $\varepsilon_0\Delta\varepsilon K_0\Gamma/\omega^2$, so its integral weighted by $\omega^2$ still diverges.

Set the libration frequency, $\sqrt{K_0+K_1}$, to a rough 75 meV. Then $1/\lambda=0.444$ ps. The three models, with $\Delta\varepsilon$, $K_0$ and $\tau$ held fixed, give these values of $\sigma'$ in S/m:

| Energy (eV) | Debye | Rocard | Cage |
|---|---:|---:|---:|
| 0.0001 | 0.202 | 0.202 | 0.190 |
| 0.01 | 0.290 | 0.290 | 0.275 |
| 0.075 | 0.290 | 0.290 | 742 |
| 2 | 0.290 | 0.222 | $5.3\times10^{-7}$ |

Numerical integration on a logarithmic frequency grid places 99.97% of the cage model's sum below 0.2 eV, against 3.5% for Rocard.

The cage also lowers the loss well below the resonance. There its susceptibility reduces to

$$\frac{\chi_{\rm M}}{\Delta\varepsilon}\approx\frac{1-i\omega/\lambda}{1-i\omega\tau'},\qquad\tau'=\tau+\frac1\lambda=10.44\ \mathrm{ps}.$$

This is a constant plus a Debye term of weight $\tau/\tau'$. Its plateau is $(\tau/\tau')^2=0.92$ times the original one, before the rise toward resonance. At 10 GHz the loss is 2.5% below that of the original Debye term, but a Debye term fitted with its own strength and time, plus a constant, absorbs this difference. The model's libration line is about $\hbar\lambda K_1/(K_0+K_1)\approx1.4$ meV wide, much narrower than the broad band of liquid water. Its peak height should not be used as a prediction.

## The real film and what to do

The density used is about 3% of that of liquid water, and 10 ps is roughly a liquid relaxation time. Water bound to pore walls can be much slower and have a spread of times. If $\tau$ were 1 ns with all else fixed, $\omega\tau$ at 10 GHz would be 63, $\chi''$ would fall to about 0.005 and the loss tangent to about 0.002. This uncertainty far outweighs inertia. The local field matters too: an empty spherical cavity in the host enhances the field by $3k_h/(2k_h+1)=1.25$. By reciprocity the dipole's apparent moment grows by the same factor, so $\Delta\varepsilon$ rises by a factor of 1.56. At fixed $\tau=10$ ps this takes the loss tangent at 10 GHz from 0.054 to 0.080. An empty cavity leaves out the molecule's own electronic polarizability; including it through an optical permittivity of 1.77 inside the cavity, as for liquid water, raises the value to about 0.10 (0.097 to first order in $N$, 0.102 when the surrounding permittivity includes the dipoles self-consistently). The area of the rotor's own absorption band rises as well, by a factor set by the host permittivity there, if the host is nearly transparent in that band. The integral over all frequencies does not rise: the host cannot polarize at once after an impulse, and the excess is given up at higher frequencies. For narrow host bands this happens mainly above each band, where the host permittivity nears $-1/2$ and the cavity factor resonates, rather than at the host's absorption peak.

Other corrections are smaller or leave the sum intact. At an applied 1 MV/cm, the cavity field $E_c$ gives $\mu E_c/kT=0.18$, and saturation lowers the static response by 0.22%. With the same cavity factor for both dipoles, their coupling at the spacing $N^{-1/3}$ is about $0.05\,kT$. If the molecules are placed at random, the nearest neighbour lies on average at 0.55 of this distance, where the coupling is about $0.3\,kT$. These figures double for head-to-tail alignment. With random placement about one molecule in five has a neighbour inside 0.37 nm, where the coupling exceeds $kT$. A screened point-dipole estimate puts the resulting rise of $\Delta\varepsilon$ near 2% for a contact distance of 0.28 nm, and between 1% and 6% for 0.30 to 0.25 nm. Clustering would make such pairs more common. At 380 K and fixed $N$, the classical $\Delta\varepsilon$ falls to 0.258 while the sum stays put. For freely rotating water molecules, quantization lowers the static response by about 3% at 300 K and leaves the sum unchanged. A libration quantum is $2.9\,kT$, so a classical line shape near 75 meV is unreliable.

For interconnect loss at gigahertz frequencies, a Debye term fitted to the actual film is adequate as far as inertia is concerned, provided the data show a single relaxation time. For a broadband model, a libration resonance simply added to the Debye term is not enough, because the plateau remains and the area is still infinite. Use a form such as the cage model, which holds relaxation and libration in one expression with a finite area, and constrain that area, including the local-field factor. Rocard is useful when a calculation needs a finite current in response to a field impulse. It should not be used to predict infrared or optical absorption when its cutoff lies far above the libration band, as it does here.
